**Energy release on complete removal of an equibiaxially stressed scale**

Complete removal of a wide elastic scale from a rigid substrate releases G0 = (1 − ν)σ²h/E per unit area, where E is Young's modulus, ν the Poisson ratio, σ the in-plane stress and h the thickness. A long straight crack front with a flat flap behind it receives G0(1 + ν)/2. The program asserts the stored and retained energies by minimizing the three-dimensional Hooke energy, and both release rates by a two-dimensional finite-element model of a bonded strip with and without a detached flap. For a disc detaching inward from its rim, a radial finite-element model is used to assert the local release rate, its two limits and its area average G0. In the example, G0 is 24 J/m² and the straight front receives 15 J/m², while the interface toughness is 20 J/m². The stored energy therefore suffices for complete removal, but a straight front does not advance. On the disc, the flat-ring model lets the front run inward once the bonded core has shrunk to about 0.80 of the disc radius.

## Verification by program

```python
"""Energy released when an equibiaxially stressed scale leaves a rigid base.

Result under test: complete removal releases, per unit area,
    G0 = (1 - nu) * sigma**2 * h / E,
while a long straight crack front receives only G0 * (1 + nu) / 2.
For a disc detaching inward from its rim the local rate varies, but its
area average is G0.

E: Young's modulus, nu: Poisson ratio, sigma: in-plane stress,
h: scale thickness, Gamma: interface toughness (energy per area),
s: (radius of bonded core / radius of disc)**2.
Finite-element energies use units in which E, h (or the disc radius)
and the held elastic strain are all one.
"""
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def hooke_matrix(young, nu):
    """Three-dimensional stiffness for the normal strains x, y, z."""
    lame = young * nu / ((1 + nu) * (1 - 2 * nu))
    shear = young / (2 * (1 + nu))
    return lame * np.ones((3, 3)) + 2 * shear * np.eye(3)


def relax(young, nu, held, strain):
    """Hold some normal strains, minimize the energy over the others."""
    stiff = hooke_matrix(young, nu)
    free = [i for i in range(3) if i not in held]
    eps = np.zeros(3)
    eps[held] = strain
    eps[free] = np.linalg.solve(stiff[np.ix_(free, free)],
                                -stiff[np.ix_(free, held)] @ eps[held])
    return 0.5 * eps @ stiff @ eps, stiff @ eps


def strip_energy(nu, width, bonded, n):
    """Energy per length of a strip, bonded to a rigid base for x <= bonded.

    Plane section, bilinear square elements, n elements through thickness.
    The strain along the strip is held at one.
    """
    side = 1.0 / n
    nx = int(round(width * n))
    stiff = np.zeros((4, 4))
    stiff[:3, :3] = hooke_matrix(1.0, nu)
    stiff[3, 3] = 1 / (2 * (1 + nu))
    misfit = np.array([1.0, 1.0, 0.0, 0.0])
    ke, fe = np.zeros((8, 8)), np.zeros(8)
    gauss = 1 / np.sqrt(3)
    corners = [(-1, -1), (1, -1), (1, 1), (-1, 1)]
    for xi in (-gauss, gauss):
        for eta in (-gauss, gauss):
            b = np.zeros((4, 8))
            for k, (cx, cz) in enumerate(corners):
                dx = cx * (1 + cz * eta) / (2 * side)
                dz = cz * (1 + cx * xi) / (2 * side)
                b[0, 2 * k] = dx
                b[2, 2 * k + 1] = dz
                b[3, 2 * k] = dz
                b[3, 2 * k + 1] = dx
            ke += b.T @ stiff @ b * side**2 / 4
            fe += b.T @ stiff @ misfit * side**2 / 4
    ix, iz = np.meshgrid(np.arange(nx), np.arange(n), indexing="ij")
    first = (ix * (n + 1) + iz).ravel()
    nodes = np.stack([first, first + n + 1, first + n + 2, first + 1], axis=1)
    dofs = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(-1, 8)
    count = len(dofs)
    size = 2 * (nx + 1) * (n + 1)
    rows = np.repeat(dofs, 8, axis=1).ravel()
    cols = np.tile(dofs, (1, 8)).ravel()
    big = coo_matrix((np.tile(ke.ravel(), count), (rows, cols)),
                     shape=(size, size)).tocsr()
    load = np.bincount(dofs.ravel(), weights=np.tile(fe, count),
                       minlength=size)
    base = np.arange(int(round(bonded * n)) + 1) * (n + 1)
    is_free = np.ones(size, dtype=bool)
    is_free[2 * base] = False
    is_free[2 * base + 1] = False
    free = np.flatnonzero(is_free)
    disp = spsolve(big[free][:, free].tocsc(), -load[free])
    return 0.5 * misfit @ stiff @ misfit * width + 0.5 * load[free] @ disp


def disc_energy(nu, s, n=300):
    """Energy / pi of a unit disc: bonded core plus detached flat ring."""
    core = s * relax(1.0, nu, [0, 1], 1.0)[0]
    r = np.geomspace(np.sqrt(s), 1.0, n + 1)
    dr, mid = np.diff(r), 0.5 * (r[1:] + r[:-1])
    i = np.arange(n)
    radial, hoop = np.zeros((n, n + 1)), np.zeros((n, n + 1))
    radial[i, i], radial[i, i + 1] = -1 / dr, 1 / dr
    hoop[i, i], hoop[i, i + 1] = 0.5 / mid, 0.5 / mid
    weight = 2 * mid * dr / (1 - nu**2)
    column = weight[:, None]
    k = radial.T @ (column * radial) + hoop.T @ (column * hoop)
    k += nu * (radial.T @ (column * hoop) + hoop.T @ (column * radial))
    u = np.zeros(n + 1)
    u[0] = r[0]
    u[1:] = np.linalg.solve(k[1:, 1:], -k[1:, 0] * u[0])
    # Summing over strains avoids the cancellation in u @ k @ u, whose
    # rounding error would spoil energy differences for a very thin ring
    e_r = np.diff(u) / dr
    e_t = 0.5 * (u[1:] + u[:-1]) / mid
    return core + 0.5 * np.sum(weight * (e_r**2 + e_t**2 + 2 * nu * e_r * e_t))


def disc_rate_numeric(nu, s):
    """Local release rate / G0 from differences of computed energies."""
    step = 0.01 * min(s, 1 - s)
    slope = (disc_energy(nu, s + step) - disc_energy(nu, s - step)) / (2 * step)
    return slope / relax(1.0, nu, [0, 1], 1.0)[0]


def disc_rate_formula(nu, s):
    k = (1 + nu) / (1 - nu)
    return k * (1 + k) / (s + k)**2


# Model parameters, SI units
E, nu, sigma, h, Gamma = 250e9, 0.25, -2e9, 2e-6, 20.0
G0 = (1 - nu) * sigma**2 * h / E
G_edge = (1 - nu**2) * sigma**2 * h / (2 * E)

# Energy minimization with the three-dimensional Hooke law
for p in (0.0, 0.25, 0.4):
    strain = sigma / relax(E, p, [0, 1], 1.0)[1][0]
    full, stress = relax(E, p, [0, 1], strain)
    kept, stress_kept = relax(E, p, [1], strain)
    assert np.isclose(strain, (1 - p) * sigma / E, rtol=1e-10)
    assert np.allclose(stress, [sigma, sigma, 0], atol=1e-6 * abs(sigma))
    assert np.isclose(full, (1 - p) * sigma**2 / E, rtol=1e-10)
    assert np.isclose(stress_kept[1], (1 - p) * sigma, rtol=1e-10)
    assert np.isclose(kept, (1 - p)**2 * sigma**2 / (2 * E), rtol=1e-10)
    assert np.isclose(full - kept, (1 - p**2) * sigma**2 / (2 * E), rtol=1e-10)

strain = sigma / relax(E, nu, [0, 1], 1.0)[1][0]
density, _ = relax(E, nu, [0, 1], strain)
density_kept, stress_kept = relax(E, nu, [1], strain)

# Bonded strip with free edges, and the same strip with a detached flap
to_rate = E * strain**2 * h
narrow = strip_energy(nu, 10, 10, 12)
wide = strip_energy(nu, 16, 16, 12)
G0_strip = (wide - narrow) / 6 * to_rate
assert np.isclose(G0_strip, G0, rtol=1e-3)
flap_short = strip_energy(nu, 16, 12, 12)
flap_long = strip_energy(nu, 16, 10, 12)
G_edge_strip = (flap_short - flap_long) / 2 * to_rate
assert np.isclose(G_edge_strip, G_edge, rtol=2e-3)
per_area = G0 / to_rate
loss_coarse = (10 - narrow / per_area) / 2
loss_fine = (10 - strip_energy(nu, 10, 10, 24) / per_area) / 2
# The corner singularity makes the edge loss converge slowly with the mesh
assert loss_fine > 0 and abs(loss_fine / loss_coarse - 1) < 0.05

# Disc detaching inward: local rates and their area average
points, weights = np.polynomial.legendre.leggauss(8)
points, weights = 0.5 * (points + 1), 0.5 * weights
for p in (0.0, 0.25, 0.4):
    rates = np.array([disc_rate_numeric(p, s) for s in points])
    assert np.allclose(rates, disc_rate_formula(p, points), rtol=1e-3)
    assert np.all(np.diff(rates) < 0)
    assert np.isclose(weights @ rates, 1.0, rtol=1e-3)
    assert np.isclose(disc_rate_numeric(p, 0.999), (1 + p) / 2, rtol=3e-3)
    assert np.isclose(disc_rate_numeric(p, 0.001), 2 / (1 + p), rtol=3e-3)
mean_rate = weights @ np.array([disc_rate_numeric(nu, s) for s in points])

# Threshold thicknesses and the ring from which removal can run
h_total = E * Gamma / ((1 - nu) * sigma**2)
h_edge = 2 * h_total / (1 + nu)
assert np.isclose(density * h_total, Gamma, rtol=1e-10)
assert np.isclose((density - density_kept) * h_edge, Gamma, rtol=1e-10)
assert h_total < h < h_edge
k = (1 + nu) / (1 - nu)
s_c = np.sqrt(k * (1 + k) * G0 / Gamma) - k
assert 0 < s_c < 1
rate_at_sc = disc_rate_numeric(nu, s_c) * G0
assert np.isclose(rate_at_sc, Gamma, rtol=1e-3)

print(f"Young's modulus E: {E / 1e9:.0f} GPa")
print(f"Poisson ratio nu: {nu:.2f}")
print(f"stress sigma: {sigma / 1e9:.1f} GPa")
print(f"thickness h: {h * 1e6:.1f} micrometre")
print(f"interface toughness Gamma: {Gamma:.1f} J/m^2")
print(f"held elastic strain e0: {strain:.4f}")
print(f"stored energy density w: {density / 1e6:.3f} MJ/m^3")
print(f"G0, complete removal, formula: {G0:.3f} J/m^2")
print(f"G0 from finite-element strip: {G0_strip:.3f} J/m^2")
print(f"stress kept along straight front: {stress_kept[1] / 1e9:.2f} GPa")
print(f"energy density kept in flap: {density_kept / 1e6:.3f} MJ/m^3")
print(f"energy kept in flap per area: {density_kept * h:.3f} J/m^2")
print(f"G_edge, straight front, formula: {G_edge:.3f} J/m^2")
print(f"G_edge from finite-element flap: {G_edge_strip:.3f} J/m^2")
print(f"ratio G_edge/G0: {G_edge / G0:.4f}")
print(f"edge loss length l/h, coarse mesh: {loss_coarse:.3f}")
print(f"edge loss length l/h, fine mesh: {loss_fine:.3f}")
print(f"energy loss 2l/W for W = 100 h: {2 * loss_fine:.2f} percent")
print(f"disc constant k: {k:.4f}")
for ratio in (0.2, 0.5, 0.8, 0.95):
    num = disc_rate_numeric(nu, ratio**2) * G0
    ana = disc_rate_formula(nu, ratio**2) * G0
    print(f"disc a/R = {ratio:.2f}: G numeric {num:.3f}, formula {ana:.3f} J/m^2")
print(f"disc limit of G for vanishing core: {2 * G0 / (1 + nu):.3f} J/m^2")
print(f"area average of numeric disc G, over G0: {mean_rate:.5f}")
print(f"h_total, energy suffices for removal: {h_total * 1e6:.3f} micrometre")
print(f"h_edge, straight front can start: {h_edge * 1e6:.3f} micrometre")
print(f"critical core s_c: {s_c:.4f}")
print(f"critical core radius a_c/R: {np.sqrt(s_c):.4f}")
print(f"numeric disc G at critical core: {rate_at_sc:.3f} J/m^2")
print(f"energy surplus G0 - Gamma: {G0 - Gamma:.3f} J/m^2")
print("all tests passed")
```

Printed output:

```
Young's modulus E: 250 GPa
Poisson ratio nu: 0.25
stress sigma: -2.0 GPa
thickness h: 2.0 micrometre
interface toughness Gamma: 20.0 J/m^2
held elastic strain e0: -0.0060
stored energy density w: 12.000 MJ/m^3
G0, complete removal, formula: 24.000 J/m^2
G0 from finite-element strip: 23.999 J/m^2
stress kept along straight front: -1.50 GPa
energy density kept in flap: 4.500 MJ/m^3
energy kept in flap per area: 9.000 J/m^2
G_edge, straight front, formula: 15.000 J/m^2
G_edge from finite-element flap: 14.998 J/m^2
ratio G_edge/G0: 0.6250
edge loss length l/h, coarse mesh: 0.651
edge loss length l/h, fine mesh: 0.655
energy loss 2l/W for W = 100 h: 1.31 percent
disc constant k: 1.6667
disc a/R = 0.20: G numeric 36.621, formula 36.621 J/m^2
disc a/R = 0.50: G numeric 29.036, formula 29.036 J/m^2
disc a/R = 0.80: G numeric 20.047, formula 20.047 J/m^2
disc a/R = 0.95: G numeric 16.160, formula 16.160 J/m^2
disc limit of G for vanishing core: 38.400 J/m^2
area average of numeric disc G, over G0: 1.00000
h_total, energy suffices for removal: 1.667 micrometre
h_edge, straight front can start: 2.667 micrometre
critical core s_c: 0.6427
critical core radius a_c/R: 0.8017
numeric disc G at critical core: 20.000 J/m^2
energy surplus G0 - Gamma: 4.000 J/m^2
all tests passed
```
